# Gallium vacancies and the cube of electron density in GaN: a numerical check

```python
# Result under test: at fixed temperature and fixed gallium activity, the
# isolated triply negative gallium vacancies in nondegenerate, ideal GaN obey
#     [V3-] = K n^3,   K = N_s exp(-g_c/kT) / N_c^3.
# n: free-electron density; N_s: gallium-site density; N_c: effective density
# of conduction states; g_c: formation free energy with the Fermi level at the
# conduction-band edge. Densities are in cm^-3 and energies in eV.
# Material parameters are rough, rounded values in the regime of GaN growth.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gammaln

temperature = 1300.0
electron_mass = 0.2
hole_mass = 1.5
band_gap = 2.8
site_density = 4.4e22
formation_edge = 1.0
level_23 = -1.0       # 2-/3- level relative to the conduction edge
level_12 = -1.5       # 1-/2- level relative to the conduction edge
permittivity = 9.5
binding_energy = 1.0  # vacancy with one donor on a nitrogen site
surface_bending = 0.1
energy_uncertainty = 0.2
boltzmann_ev = const.k / const.e
kT = boltzmann_ev * temperature


def band_density(mass, temp):
    return 2e-6 * (mass * const.m_e * const.k * temp
                   / (2 * np.pi * const.hbar**2))**1.5


Nc = band_density(electron_mass, temperature)
Nv = band_density(hole_mass, temperature)


def cube_constant(g):
    return site_density * np.exp(-g / kT) / Nc**3


K = cube_constant(formation_edge)


def vacancy_species(n):
    """Densities of the 3-, 2- and 1- states; weights count spin only."""
    fermi = kT * np.log(n / Nc)
    triple = K * n**3
    double = triple * 2 * np.exp((level_23 - fermi) / kT)
    single = triple * 4 * np.exp((level_23 + level_12 - 2 * fermi) / kT)
    return np.array([triple, double, single])


def total_slope(n):
    densities = vacancy_species(n)
    return np.dot([3, 2, 1], densities) / densities.sum()


# Effective density of states from an explicit sum over periodic plane waves.
box_length = 30e-9
wave_numbers = 2 * np.pi * np.arange(-200, 201) / box_length
line_sum = np.exp(-const.hbar**2 * wave_numbers**2
                  / (2 * electron_mass * const.m_e * const.k * temperature)).sum()
assert abs(2e-6 * line_sum**3 / box_length**3 / Nc - 1) < 1e-8


def box_means(donors, volume, g, max_vacancies, double_state=False,
              reservoir=None, reference=1e5):
    """Canonical means of V3-, V2- and electrons from explicit counting.

    A finite reservoir holds the given number of Ga atoms before exchange;
    g refers to a reservoir holding the reference number of atoms.
    """
    m3 = np.arange(max_vacancies + 1)[:, None]
    m2 = np.arange(max_vacancies + 1 if double_state else 1)[None, :]
    electrons = donors - 3 * m3 - 2 * m2
    sites = site_density * volume
    log_weight = (gammaln(sites + 1) - gammaln(sites - m3 - m2 + 1)
                  - gammaln(m3 + 1) - gammaln(m2 + 1)
                  + electrons * np.log(Nc * volume)
                  - gammaln(np.maximum(electrons, 0) + 1)
                  - m3 * g / kT + m2 * (np.log(2) - (g - level_23) / kT))
    if reservoir is not None:
        released = m3 + m2
        log_weight = (log_weight + released * np.log(reference)
                      + gammaln(reservoir + 1)
                      - gammaln(reservoir + released + 1))
    log_weight = np.where(electrons >= 0, log_weight, -np.inf)
    weight = np.exp(log_weight - log_weight.max())
    weight /= weight.sum()
    return (np.sum(weight * m3), np.sum(weight * m2),
            np.sum(weight * electrons))


# Cube law and charge-state ratio; finite-box corrections are of order 3/N.
volume = 3e-14
box_results = []
for donor_count in (3000, 6000):
    result = box_means(donor_count, volume, formation_edge, 40, True)
    expected = vacancy_species(donor_count / volume)
    assert abs(result[0] / (expected[0] * volume) - 1) < 0.003
    assert abs(result[1] / (expected[1] * volume) - 1) < 0.003
    box_results.append(result)
box_ratio = box_results[1][0] / box_results[0][0]
assert abs(box_ratio - 8) < 0.03

# A larger gallium activity suppresses vacancies inversely.
reservoir_1 = box_means(3000, volume, formation_edge, 40, reservoir=1e5)
reservoir_2 = box_means(3000, volume, formation_edge, 40, reservoir=2e5)
activity_ratio = reservoir_1[0] / reservoir_2[0]
assert abs(activity_ratio - 2) < 0.002

# In a closed, initially empty reservoir the exponent changes to 3/2.
closed_1 = box_means(3000, volume, formation_edge, 600, reservoir=0)
closed_2 = box_means(6000, volume, formation_edge, 600, reservoir=0)
closed_slope = (np.log(closed_2[0] / closed_1[0])
                / np.log(closed_2[2] / closed_1[2]))
assert abs(closed_slope - 1.5) < 0.02

# Compensation with deliberately low formation energies to reach large effects.
compensation_rows = []
test_volume = 3e-15
for g in (0.6, 0.0):
    constant = cube_constant(g)
    donor_density = 30000 / test_volume
    electrons = brentq(lambda n: n + 3 * constant * n**3 - donor_density,
                       0, donor_density)
    center = box_means(30000, test_volume, g, 10000)
    assert abs(center[0] / (constant * electrons**3 * test_volume) - 1) < 0.01
    assert abs(center[2] / (electrons * test_volume) - 1) < 0.01
    low = box_means(29400, test_volume, g, 9800)
    high = box_means(30600, test_volume, g, 10200)
    counted_slope = np.log(high[0] / low[0]) / np.log(30600 / 29400)
    fraction = 3 * constant * electrons**3 / donor_density
    assert abs(counted_slope - 3 / (1 + 2 * fraction)) < 0.01
    compensation_rows.append((g, fraction, counted_slope))

# Total-vacancy slope from finite differences.
for n in (1e16, 1e17, 1e18):
    step = 1e-4
    numerical = np.log(vacancy_species(n * np.exp(step)).sum()
                       / vacancy_species(n * np.exp(-step)).sum()) / (2 * step)
    assert abs(numerical - total_slope(n)) < 1e-6


def fermi_density(eta):
    integral = quad(lambda t: t**2 / (1 + np.exp(t**2 - eta)), 0, 12,
                    epsabs=1e-13, epsrel=1e-11)[0]
    return 4 * integral / np.sqrt(np.pi)


def degeneracy_factor(n):
    reduced = n / Nc
    eta = brentq(lambda x: fermi_density(x) / reduced - 1, -15, 5,
                 xtol=1e-12)
    return np.exp(3 * eta) / reduced**3


assert abs(degeneracy_factor(1e17) - (1 + 3e17 / (np.sqrt(8) * Nc))) < 1e-4


def screening(n):
    """Debye length in nm and coupling a for singly charged donors/electrons."""
    epsilon = permittivity * const.epsilon_0
    thermal = const.k * temperature
    kappa = np.sqrt(const.e**2 * 2 * n * 1e6 / (epsilon * thermal))
    coupling = const.e**2 * kappa / (8 * np.pi * epsilon * thermal)
    return 1e9 / kappa, coupling


# Screened field by finite differences, followed by gradual charging.
intervals = 4000
spacing = 20 / intervals
bands = np.ones((3, intervals - 1))
bands[1] = -2 - spacing**2
right_side = np.zeros(intervals - 1)
right_side[0] = -1
field = solve_banded((1, 1), bands, right_side)
cloud_potential = (-3 + 4 * field[0] - field[1]) / (2 * spacing)
vacancy_charges = np.linspace(0, 3, 301)
electron_charges = np.linspace(0, 1, 101)
vacancy_work = np.trapezoid(vacancy_charges * cloud_potential, vacancy_charges) \
    if hasattr(np, "trapezoid") else \
    np.trapz(vacancy_charges * cloud_potential, vacancy_charges)
electron_work = np.trapezoid(electron_charges * cloud_potential, electron_charges) \
    if hasattr(np, "trapezoid") else \
    np.trapz(electron_charges * cloud_potential, electron_charges)
screening_coefficient = -2 * (vacancy_work - 3 * electron_work)
assert abs(screening_coefficient - 6) < 0.001
for n in (1e17, 1e18):
    step = 1e-4
    extra = 6 * (screening(n * np.exp(step))[1]
                 - screening(n * np.exp(-step))[1]) / (2 * step)
    assert abs(extra - 3 * screening(n)[1]) < 1e-6

# Conduction-band nonparabolicity changes the prefactor, not the exponent.
alpha = (1 - electron_mass)**2 / band_gap
alpha_kT = alpha * kT
nonparabolic_ratio = quad(
    lambda x: 2 / np.sqrt(np.pi) * np.sqrt(x * (1 + alpha_kT * x))
    * (1 + 2 * alpha_kT * x) * np.exp(-x), 0, 60)[0]
assert abs(nonparabolic_ratio - (1 + 15 * alpha_kT / 4)) < 0.004


def complex_ratio(donors):
    return 4 * donors / site_density * np.exp(binding_energy / kT)


# Enumerate donor occupation of the four nitrogen neighbours.
donor_fraction = 1e17 / site_density
bound = unbound = 0.0
for occupation in itertools.product((0, 1), repeat=4):
    count = sum(occupation)
    probability = donor_fraction**count * (1 - donor_fraction)**(4 - count)
    if count:
        bound += probability * np.exp(binding_energy / kT)
    else:
        unbound += probability
assert abs(bound / unbound / complex_ratio(1e17) - 1) < 1e-4

intrinsic_squared = Nc * Nv * np.exp(-band_gap / kT)
crossover = 1 / np.sqrt(3 * K)
donor_example = 1e18
electron_example = brentq(lambda n: n + 3 * K * n**3 - donor_example,
                          0, donor_example)
compensated_fraction = 1 - electron_example / donor_example
room_kT = boltzmann_ev * 300
room_density = (site_density * np.exp(-formation_edge / room_kT)
                * (1e17 / band_density(electron_mass, 300))**3)
thermal_wavelength = 1e9 * const.h / np.sqrt(
    2 * np.pi * electron_mass * const.m_e * const.k * temperature)

print(f"Temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Electron, hole masses: {electron_mass:.1f}, {hole_mass:.1f} m_e")
print(f"Band gap at growth: {band_gap:.1f} eV")
print(f"Ga-site density N_s: {site_density:.2e} cm^-3")
print(f"Formation free energy g_c: {formation_edge:.1f} eV")
print(f"2-/3- and 1-/2- levels from E_c: {level_23:.1f}, {level_12:.1f} eV")
print(f"Conduction density N_c: {Nc:.3e} cm^-3")
print(f"Cube-law constant K: {K:.3e} cm^6")
for n in (1e16, 1e17, 2e17, 1e18):
    fermi = kT * np.log(n / Nc)
    energy = formation_edge - 3 * fermi
    print(f"n={n:.0e} cm^-3: E_F-E_c={fermi:.3f} eV, g={energy:.3f} eV")
    print(f"  [V3-]={K*n**3:.3e} cm^-3; total slope={total_slope(n):.3f}")
    print(f"  [V2-]/[V3-]={vacancy_species(n)[1]/(K*n**3):.4f}")
print(f"Counted V3- ratio on doubling donors: {box_ratio:.3f}")
print(f"V3- ratio on halving Ga activity: {activity_ratio:.3f}")
print(f"Closed-reservoir exponent: {closed_slope:.3f}")
print(f"Compensation crossover n*: {crossover:.3e} cm^-3")
print(f"Crossover n*/N_c: {crossover/Nc:.3f}")
print(f"Compensated fraction at N_D=1e18 cm^-3: {compensated_fraction:.3e}")
for g, fraction, slope in compensation_rows:
    print(f"Test g_c={g:.1f} eV, N_D=1e19 cm^-3: c={fraction:.3f}, slope={slope:.3f}")
print(f"Relative permittivity: {permittivity:.1f}")
for n in (1e17, 1e18):
    length, coupling = screening(n)
    print(f"n={n:.0e} cm^-3: degeneracy factor={degeneracy_factor(n):.4f}")
    print(f"  Debye length={length:.2f} nm; coupling a={coupling:.4f}")
    print(f"  screening factor={np.exp(6*coupling):.3f}; slope={3+3*coupling:.3f}")
    print(f"  oxygen complexes / isolated V3-: {complex_ratio(n):.3f}")
print(f"Electron thermal wavelength: {thermal_wavelength:.2f} nm")
print(f"Nonparabolicity alpha: {alpha:.3f} eV^-1")
print(f"Nonparabolic N_c factor: {nonparabolic_ratio:.4f}")
print(f"Resulting V3- factor at fixed n: {nonparabolic_ratio**-3:.3f}")
print(f"Hole density at n=1e17 cm^-3: {intrinsic_squared/1e17:.3e} cm^-3")
print(f"Complex binding energy: {binding_energy:.1f} eV")
print(f"Upward surface bending: {surface_bending:.1f} eV")
print(f"Surface V3- factor: {np.exp(-3*surface_bending/kT):.4f}")
print(f"Formation-energy uncertainty: +/-{energy_uncertainty:.1f} eV")
print(f"Corresponding density factor: {np.exp(energy_uncertainty/kT):.2f}")
print(f"300 K equilibrium V3-, n=1e17 cm^-3: {room_density:.3e} cm^-3")
print("all tests passed")
```

It prints:

```
Temperature: 1300 K; kT: 0.1120 eV
Electron, hole masses: 0.2, 1.5 m_e
Band gap at growth: 2.8 eV
Ga-site density N_s: 4.40e+22 cm^-3
Formation free energy g_c: 1.0 eV
2-/3- and 1-/2- levels from E_c: -1.0, -1.5 eV
Conduction density N_c: 2.025e+19 cm^-3
Cube-law constant K: 7.041e-40 cm^6
n=1e+16 cm^-3: E_F-E_c=-0.853 eV, g=3.559 eV
  [V3-]=7.041e+08 cm^-3; total slope=2.647
  [V2-]/[V3-]=0.5378
n=1e+17 cm^-3: E_F-E_c=-0.595 eV, g=2.785 eV
  [V3-]=7.041e+11 cm^-3; total slope=2.949
  [V2-]/[V3-]=0.0538
n=2e+17 cm^-3: E_F-E_c=-0.517 eV, g=2.552 eV
  [V3-]=5.633e+12 cm^-3; total slope=2.974
  [V2-]/[V3-]=0.0269
n=1e+18 cm^-3: E_F-E_c=-0.337 eV, g=2.011 eV
  [V3-]=7.041e+14 cm^-3; total slope=2.995
  [V2-]/[V3-]=0.0054
Counted V3- ratio on doubling donors: 8.002
V3- ratio on halving Ga activity: 2.000
Closed-reservoir exponent: 1.506
Compensation crossover n*: 2.176e+19 cm^-3
Crossover n*/N_c: 1.075
Compensated fraction at N_D=1e18 cm^-3: 2.099e-03
Test g_c=0.6 eV, N_D=1e19 cm^-3: c=0.575, slope=1.395
Test g_c=0.0 eV, N_D=1e19 cm^-3: c=0.917, slope=1.059
Relative permittivity: 9.5
n=1e+17 cm^-3: degeneracy factor=1.0053
  Debye length=17.15 nm; coupling a=0.0395
  screening factor=1.267; slope=3.118
  oxygen complexes / isolated V3-: 0.068
n=1e+18 cm^-3: degeneracy factor=1.0537
  Debye length=5.42 nm; coupling a=0.1248
  screening factor=2.114; slope=3.374
  oxygen complexes / isolated V3-: 0.684
Electron thermal wavelength: 4.62 nm
Nonparabolicity alpha: 0.229 eV^-1
Nonparabolic N_c factor: 1.0981
Resulting V3- factor at fixed n: 0.755
Hole density at n=1e17 cm^-3: 1.176e+12 cm^-3
Complex binding energy: 1.0 eV
Upward surface bending: 0.1 eV
Surface V3- factor: 0.0687
Formation-energy uncertainty: +/-0.2 eV
Corresponding density factor: 5.96
300 K equilibrium V3-, n=1e17 cm^-3: 6.178e+01 cm^-3
all tests passed
```
